# Why small-pulse interface-state peaks move with gate bias and bulk-trap peaks do not: a program that tests the result

```python
"""
Small-pulse transient spectroscopy of an n-type silicon MOS capacitor.
Result under test: after a small filling pulse the trapped charge decays as
  interface continuum : E_2(c t), c = sigma v N_C exp(-zeta_s/kT)  (set by bias)
  discrete bulk level : E_2(e t), e = sigma v N_C exp(-E_T/kT)     (free of bias)
so the first peak moves in temperature with gate bias and the second does not.
This holds for D_it and sigma constant over the energies that the bias sweeps, and
for a bulk level with zeta_s above E_T by several kT; a deeper one moves with bias.
Symbols: zeta = E_C - E_F (eV), zeta_s at the interface, zeta_b in the bulk;
u = zeta_s - zeta_b band bending; W depletion width; E_T, z depths below E_C;
E_n exponential integrals; t1, t2 sampling times. SI units inside, energies in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expn

q, m0, h = const.e, const.m_e, const.h
kB = const.k / q
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
t_ox, N_D, D_it, sigma = 10e-9, 1e22, 5e14, 1e-19
E_T, neutral_depth, gap = 0.25, 0.55, 1.12
t1, t2 = 1e-3, 10e-3
biases = [-0.44, -0.52, -0.60]
m_long, m_trans = 0.92, 0.19
m_dos = (36 * m_long * m_trans**2) ** (1 / 3)
m_speed = 3 / (1 / m_long + 2 / m_trans)
C_ox = eps_ox / t_ox
r_it = q * D_it / C_ox
A = np.sqrt(2 * eps_si * q * N_D) / C_ox


def band_density(T, mass=m_dos):
    return 2 * (2 * np.pi * mass * m0 * const.k * T / h**2) ** 1.5


def attempt_rate(T):
    return sigma * np.sqrt(3 * const.k * T / (m_speed * m0)) * band_density(T)


def bulk_zeta(T):
    return kB * T * np.log(band_density(T) / N_D)


def bending(T, vg):
    """Equilibrium band bending, depletion approximation with interface charge."""
    zb = bulk_zeta(T)
    b = vg + zb + r_it * (zb - neutral_depth)
    root = (-A + np.sqrt(A**2 - 4 * (1 + r_it) * b)) / (2 * (1 + r_it))
    return root**2


def bending_with_tail(T, vg):
    """Same, with the electrons in the depletion edge kept."""
    zb, kt = bulk_zeta(T), kB * T

    def balance(u):
        charge = A * np.sqrt(max(u + kt * np.expm1(-u / kt), 0.0))
        return vg + zb + u + charge + r_it * (zb + u - neutral_depth)
    return brentq(balance, 1e-6, 2.0)


def width(u):
    return np.sqrt(2 * eps_si * u / (q * N_D))


def law_peak_interface(vg, rate, solver=bending):
    def f(T):
        zs = bulk_zeta(T) + solver(T, vg)
        return np.log(attempt_rate(T) / rate) - zs / (kB * T)
    return brentq(f, 80, 400)


def law_peak_bulk(rate):
    return brentq(lambda T: np.log(attempt_rate(T) / rate) - E_T / (kB * T), 60, 300)


def peak_of(temps, signal):
    i = int(np.argmax(signal))
    assert 0 < i < len(temps) - 1
    a, b, c = signal[i - 1:i + 2]
    return temps[i] + 0.5 * (temps[1] - temps[0]) * (a - c) / (a - 2 * b + c)


def half_width(temps, signal):
    inside = temps[signal > 0.5 * signal.max()]
    return inside[-1] - inside[0]


dz = 0.0025
depth = np.arange(0, 1.1, dz) + dz / 2


def interface_parts(T, vg, pulse, fill_time=np.inf, to_flat=False, offset=0.0):
    """Initial excess occupation and decay rate of every interface state."""
    T = np.atleast_1d(T)[:, None]
    kt, zb = kB * T, bulk_zeta(T)
    zs = zb + bending(T, vg) + offset
    zp = zb if to_flat else zs - pulse
    occ = 1 / (1 + np.exp((zs - depth) / kt))
    occ_pulse = 1 / (1 + np.exp((zp - depth) / kt))
    nu = attempt_rate(T)
    rate = nu * np.exp(-zs / kt) + nu * np.exp(-depth / kt)
    return (occ_pulse - occ) * (1 - np.exp(-rate * fill_time)), rate


def interface_signal(T, vg, pulse, **kw):
    excess, rate = interface_parts(T, vg, pulse, **kw)
    return np.sum(excess * (np.exp(-rate * t1) - np.exp(-rate * t2)), axis=1) * dz


def bulk_decay(times, T, W, W_pulse, field_effect=False, voltage=False):
    """Excess trapped electrons per trap density, integrated over position."""
    x = np.linspace(0, W, 4001)
    kt, zb = kB * T, bulk_zeta(T)

    def zeta(w):
        return zb + q * N_D / (2 * eps_si) * np.maximum(w - x, 0) ** 2
    occ = 1 / (1 + np.exp((zeta(W) - E_T) / kt))
    occ_pulse = 1 / (1 + np.exp((zeta(W_pulse) - E_T) / kt))
    rate = attempt_rate(T) * (np.exp(-E_T / kt) + np.exp(-zeta(W) / kt))
    if field_effect:
        field = q * N_D * (W - x) / eps_si
        rate = rate * np.exp(np.sqrt(q * field / (np.pi * eps_si)) / kt)
    weight = 1 / C_ox + x / eps_si if voltage else 1.0
    return [trapezoid(weight * (occ_pulse - occ) * np.exp(-rate * t), x) for t in times]


bulk_temps = np.arange(90, 180.1, 0.5)


def bulk_peak(vg, large=False, **kw):
    out = []
    for T in bulk_temps:
        W = width(bending(T, vg))
        W_pulse = 0.0 if large else width(bending(T, vg + 1e-3))
        early, late = bulk_decay((t1, t2), T, W, W_pulse, **kw)
        out.append(early - late)
    return peak_of(bulk_temps, np.array(out))


def simulate(vg, pulse_volts):
    """Rate equations at constant gate voltage with feedback on the bending.
    Returns peak temperatures read from trapped charge and from capacitance."""
    temps = np.arange(110, 341, 2.0)
    T = temps[:, None]
    kt, zb, nu = kB * T, bulk_zeta(T), attempt_rate(T)
    emit = nu * np.exp(-depth / kt)
    zp = zb + bending(T, vg + pulse_volts)
    occ = 1 / (1 + np.exp((zp - depth) / kt))
    filled_at_neutral = len(depth) * dz - neutral_depth

    def present_bending(occ):
        trap = r_it * (filled_at_neutral - occ.sum(axis=1, keepdims=True) * dz)
        b = vg + zb + trap
        return ((-A + np.sqrt(A**2 - 4 * b)) / 2) ** 2
    times = np.concatenate([[0], np.geomspace(1e-8, t1, 200),
                            np.geomspace(t1, t2, 101)[1:]])
    record = []
    for k in range(1, len(times)):
        capture = nu * np.exp(-(zb + present_bending(occ)) / kt)
        rate = capture + emit
        target = capture / rate
        occ = target + (occ - target) * np.exp(-rate * (times[k] - times[k - 1]))
        if k in (200, len(times) - 1):
            cap = 1 / (1 / C_ox + width(present_bending(occ)) / eps_si)
            record.append((occ.sum(axis=1) * dz, cap[:, 0]))
    (n1, cap1), (n2, cap2) = record
    return peak_of(temps, n1 - n2), peak_of(temps, cap2 - cap1)


# Decay laws against direct integrals over energy and over position
T_test, vg_test = 230.0, biases[1]
zs_test = bulk_zeta(T_test) + bending(T_test, vg_test)
c_test = attempt_rate(T_test) * np.exp(-zs_test / (kB * T_test))
small = 1e-5
excess, rate = interface_parts(T_test, vg_test, small)
err_interface = 0.0
for a in (0.05, 0.3, 1.0, 2.0):
    direct = np.sum(excess * np.exp(-rate * a / c_test)) * dz / small
    err_interface = max(err_interface, abs(direct / expn(2, a) - 1))
assert err_interface < 2e-3

T_b = 135.0
W_b = width(bending(T_b, vg_test))
e_b = attempt_rate(T_b) * np.exp(-E_T / (kB * T_b))
args = np.array([0.05, 0.3, 1.0, 2.0])
direct = np.array(bulk_decay(args / e_b, T_b, W_b, W_b - 1e-12)) / 1e-12
err_bulk = np.max(np.abs(direct / expn(2, args) - 1))
assert err_bulk < 2e-3

# Peak condition and peak temperatures
c_star = brentq(lambda c: t1 * expn(1, c * t1) - t2 * expn(1, c * t2), 1, 1e4)
e_single = np.log(t2 / t1) / (t2 - t1)
temps = np.arange(100, 341, 1.0)
law_T = [law_peak_interface(v, c_star) for v in biases]
spec_T = [peak_of(temps, interface_signal(temps, v, small)) for v in biases]
sims = [simulate(v, 1e-3) for v in biases]
bulk_law = law_peak_bulk(c_star)
bulk_T = [bulk_peak(v) for v in biases]
bulk_V = [bulk_peak(v, voltage=True) for v in biases]
for i in range(3):
    assert abs(spec_T[i] - law_T[i]) < 0.3
    assert abs(sims[i][0] - law_T[i]) < 1.0   # finite pulse and feedback
    assert abs(sims[i][1] - law_T[i]) < 3.0   # capacitance factor varies with T
    assert abs(bulk_T[i] - bulk_law) < 0.5    # finite pulse
assert np.ptp(bulk_T) < 0.3 and np.ptp(bulk_V) < 0.5
assert law_T[2] - law_T[0] > 40

# The emitting states sit at the surface Fermi level
mean_depth, zeta_s = [], []
for v, T in zip(biases, law_T):
    ex, ra = interface_parts(T, v, small)
    w = (ex * (np.exp(-ra * t1) - np.exp(-ra * t2)))[0]
    mean_depth.append(np.sum(w * depth) / np.sum(w))
    zeta_s.append(bulk_zeta(T) + bending(T, v))
    assert abs(mean_depth[-1] - zeta_s[-1]) < 1.5 * kB * T

# Slope of peak temperature with gate bias
T_m, v_m, z_m = law_T[1], biases[1], zeta_s[1]
C_D = eps_si / width(bending(T_m, v_m))
alpha = 1 / (1 + r_it + C_D / C_ox)
zeta_T = alpha * C_D / C_ox * (bulk_zeta(T_m) + 1.5 * kB * T_m) / T_m
slope = -alpha * T_m / (z_m + 2 * kB * T_m - T_m * zeta_T)
slope_fd = (law_peak_interface(v_m + 1e-4, c_star)
            - law_peak_interface(v_m - 1e-4, c_star)) / 2e-4
assert abs(slope / slope_fd - 1) < 1e-3

# Field-enhanced emission of the bulk level: small and large pulses
pf_small = [bulk_peak(v, field_effect=True) for v in (biases[0], biases[2])]
pf_large = [bulk_peak(v, large=True, field_effect=True) for v in (biases[0], biases[2])]
plain_large = [bulk_peak(v, large=True) for v in (biases[0], biases[2])]
cross_field = []
for v in (biases[0], biases[2]):
    W = width(bending(bulk_law, v))
    x = np.linspace(0, W, 4001)
    zeta_x = bulk_zeta(bulk_law) + q * N_D / (2 * eps_si) * (W - x) ** 2
    cross_field.append(np.interp(-E_T, -zeta_x, -np.gradient(zeta_x, x)))
field_formula = np.sqrt(2 * q * N_D * (E_T - bulk_zeta(bulk_law)) / eps_si)
assert np.allclose(cross_field, field_formula, rtol=1e-3)
assert abs(pf_small[1] - pf_small[0]) < 0.3
assert pf_large[1] - pf_large[0] < -0.4
assert abs(pf_large[1] - pf_large[0]) > 3 * abs(pf_small[1] - pf_small[0])
assert abs(plain_large[1] - law_peak_bulk(e_single)) < 1.0

# A pulse to flat band turns the interface peak into a plateau
sig_small = interface_signal(temps, v_m, small)
sig_flat = interface_signal(temps, v_m, 0.0, to_flat=True)
low = 0.7 * T_m
ratio_small = np.interp(low, temps, sig_small) / sig_small.max()
ratio_flat = np.interp(low, temps, sig_flat) / sig_flat.max()
assert ratio_small < 0.1 and ratio_flat > 0.5

# Sizes of neglected effects
shift_50mV = simulate(v_m, 0.05)[0] - T_m
shift_fill = peak_of(temps, interface_signal(temps, v_m, small, fill_time=10e-3)) - T_m
nodes, weights = np.polynomial.hermite_e.hermegauss(21)
rough = sum(w * interface_signal(temps, v_m, small, offset=0.03 * n)
            for n, w in zip(nodes, weights))
shift_sigma = law_peak_interface(v_m, 10 * c_star) - T_m
shift_sigma_bulk = law_peak_bulk(10 * c_star) - bulk_law
shift_tail = law_peak_interface(v_m, c_star, bending_with_tail) - T_m
T_h, z_h = law_T[2], zeta_s[2]
hole_ratio = (band_density(T_h, 0.8) * np.exp(-(gap - z_h) / (kB * T_h))
              / (band_density(T_h) * np.exp(-z_h / (kB * T_h))))
assert hole_ratio < 0.1
g = 2 * N_D / band_density(bulk_law) * np.exp(0.045 / (kB * bulk_law))
ionized = (-1 + np.sqrt(1 + 4 * g)) / (2 * g)
ox_field = abs(biases[2] + z_h) / t_ox

print(f"Oxide {t_ox*1e9:.0f} nm; donors {N_D/1e6:.1e} cm^-3; D_it {D_it/1e4:.1e} cm^-2 eV^-1")
print(f"Cross-section {sigma*1e4:.1e} cm^2; bulk level depth {E_T:.2f} eV")
print(f"Neutral level depth {neutral_depth:.2f} eV; gap used {gap:.2f} eV")
print(f"Sampling times {t1*1e3:.0f} and {t2*1e3:.0f} ms")
print(f"Masses/m_e: density of states {m_dos:.3f}, rms speed {m_speed:.3f}")
print(f"Oxide capacitance {C_ox*1e2:.3f} uF/cm^2; C_it/C_ox {r_it:.4f}")
print(f"Largest relative error of E_2 law: interface {err_interface:.1e}, bulk {err_bulk:.1e}")
print(f"Rate at peak c* = {c_star:.1f} s^-1; c* t1 = {c_star*t1:.4f}")
print(f"Rate at peak for a single exponential {e_single:.1f} s^-1")
for i, v in enumerate(biases):
    T = law_T[i]
    u = bending(T, v)
    print(f"Bias {v:.2f} V: interface peak, law {T:.1f} K, energy integral {spec_T[i]:.1f} K")
    print(f"  simulation: charge {sims[i][0]:.1f} K, capacitance {sims[i][1]:.1f} K")
    print(f"  zeta_b {bulk_zeta(T):.3f} eV, u {u:.3f} eV, zeta_s {zeta_s[i]:.3f} eV, W {width(u)*1e9:.0f} nm")
    print(f"  sigma v N_C {attempt_rate(T):.2e} s^-1, ln(sigma v N_C/c*) {np.log(attempt_rate(T)/c_star):.2f}")
    print(f"  mean depth of emitting states {mean_depth[i]:.3f} eV, kT {kB*T*1e3:.1f} meV")
    print(f"  bulk peak: charge {bulk_T[i]:.2f} K, constant-capacitance voltage {bulk_V[i]:.2f} K")
print(f"Bulk peak from law {bulk_law:.2f} K; sigma v N_C there {attempt_rate(bulk_law):.2e} s^-1")
print(f"Interface shift over the bias range {law_T[2]-law_T[0]:.1f} K; bulk {bulk_T[2]-bulk_T[0]:.2f} K")
print(f"Slope at middle bias: formula {slope:.1f}, finite difference {slope_fd:.1f} K/V")
print(f"  with alpha {alpha:.3f}, C_D/C_ox {C_D/C_ox:.3f}, d zeta_s/dT {zeta_T*1e3:.3f} meV/K")
print(f"Field at bulk-level crossing, end biases: {cross_field[0]/1e8:.4f}, {cross_field[1]/1e8:.4f} MV/cm")
print(f"Poole-Frenkel lowering there {np.sqrt(q*field_formula/(np.pi*eps_si))*1e3:.1f} meV")
print(f"Bulk peak with it, small pulse, end biases: {pf_small[0]:.2f}, {pf_small[1]:.2f} K")
print(f"Bulk peak with it, large pulse, end biases: {pf_large[0]:.2f}, {pf_large[1]:.2f} K")
print(f"Bulk peak without it, large pulse, end biases: {plain_large[0]:.2f}, {plain_large[1]:.2f} K")
print(f"Interface signal at {low:.0f} K over maximum: small pulse {ratio_small:.4f}, flat-band pulse {ratio_flat:.3f}")
print("Neglected effects (interface peak at middle bias unless stated):")
print(f"  50 mV gate pulse {shift_50mV:+.1f} K; 10 ms filling time {shift_fill:+.1f} K")
print(f"  30 meV rms potential fluctuations {peak_of(temps, rough)-T_m:+.1f} K")
print(f"  full width at half maximum, cut to whole grid steps: {half_width(temps, sig_small):.0f} K, with fluctuations {half_width(temps, rough):.0f} K")
print(f"  tenfold smaller cross-section: interface {shift_sigma:+.1f} K, bulk {shift_sigma_bulk:+.1f} K")
print(f"  electron tail at depletion edge {shift_tail:+.2f} K")
print(f"  trap-charge feedback C_it/(C_ox+C_D) {r_it/(1+C_D/C_ox):.4f}")
print(f"  hole/electron density at interface, deepest bias {hole_ratio:.1e}")
print(f"  ionized donor fraction at bulk peak (45 meV donor) {ionized:.3f}")
print(f"  oxide field at deepest bias {ox_field/1e8:.3f} MV/cm")
print("all assertions hold")
```

Running it gives:

```
Oxide 10 nm; donors 1.0e+16 cm^-3; D_it 5.0e+10 cm^-2 eV^-1
Cross-section 1.0e-15 cm^2; bulk level depth 0.25 eV
Neutral level depth 0.55 eV; gap used 1.12 eV
Sampling times 1 and 10 ms
Masses/m_e: density of states 1.061, rms speed 0.258
Oxide capacitance 0.345 uF/cm^2; C_it/C_ox 0.0232
Largest relative error of E_2 law: interface 1.5e-04, bulk 6.0e-05
Rate at peak c* = 115.9 s^-1; c* t1 = 0.1159
Rate at peak for a single exponential 255.8 s^-1
Bias -0.44 V: interface peak, law 195.2 K, energy integral 195.2 K
  simulation: charge 194.8 K, capacitance 195.4 K
  zeta_b 0.122 eV, u 0.240 eV, zeta_s 0.363 eV, W 176 nm
  sigma v N_C 2.67e+11 s^-1, ln(sigma v N_C/c*) 21.56
  mean depth of emitting states 0.368 eV, kT 16.8 meV
  bulk peak: charge 139.11 K, constant-capacitance voltage 138.67 K
Bias -0.52 V: interface peak, law 230.0 K, energy integral 230.0 K
  simulation: charge 229.6 K, capacitance 230.3 K
  zeta_b 0.149 eV, u 0.285 eV, zeta_s 0.434 eV, W 192 nm
  sigma v N_C 3.70e+11 s^-1, ln(sigma v N_C/c*) 21.89
  mean depth of emitting states 0.440 eV, kT 19.8 meV
  bulk peak: charge 139.09 K, constant-capacitance voltage 138.78 K
Bias -0.60 V: interface peak, law 264.6 K, energy integral 264.6 K
  simulation: charge 264.1 K, capacitance 265.0 K
  zeta_b 0.176 eV, u 0.329 eV, zeta_s 0.505 eV, W 206 nm
  sigma v N_C 4.90e+11 s^-1, ln(sigma v N_C/c*) 22.17
  mean depth of emitting states 0.513 eV, kT 22.8 meV
  bulk peak: charge 139.07 K, constant-capacitance voltage 138.83 K
Bulk peak from law 138.96 K; sigma v N_C there 1.35e+11 s^-1
Interface shift over the bias range 69.4 K; bulk -0.03 K
Slope at middle bias: formula -433.6, finite difference -433.6 K/V
  with alpha 0.848, C_D/C_ox 0.156, d zeta_s/dT 0.103 meV/K
Field at bulk-level crossing, end biases: 0.0229, 0.0229 MV/cm
Poole-Frenkel lowering there 33.6 meV
Bulk peak with it, small pulse, end biases: 121.55, 121.52 K
Bulk peak with it, large pulse, end biases: 124.21, 123.43 K
Bulk peak without it, large pulse, end biases: 143.15, 143.59 K
Interface signal at 161 K over maximum: small pulse 0.0012, flat-band pulse 0.806
Neglected effects (interface peak at middle bias unless stated):
  50 mV gate pulse -5.8 K; 10 ms filling time +3.3 K
  30 meV rms potential fluctuations -1.4 K
  full width at half maximum, cut to whole grid steps: 36 K, with fluctuations 51 K
  tenfold smaller cross-section: interface +25.9 K, bulk +15.5 K
  electron tail at depletion edge +1.37 K
  trap-charge feedback C_it/(C_ox+C_D) 0.0201
  hole/electron density at interface, deepest bias 5.4e-03
  ionized donor fraction at bulk peak (45 meV donor) 0.917
  oxide field at deepest bias 0.095 MV/cm
all assertions hold
```
